# A field can speed up a neutral vacancy without making it drift: a program that tests the result

```python
"""Result under test: a neutral defect hopping between translation-equivalent
sites in a uniform field E has k_right = k_left = G0*exp(p*E/kT), hence zero
drift. With charge q: v = 2*a*G0*exp(p*E/kT)*sinh(q*a*E/(2*kT)).
a: hop length; p: saddle dipole relative to the site; G0: zero-field rate of
jumping to one chosen neighbour; u = p*E/kT; w = q*a*E/kT.
Chain tests use a = G0 = 1 and energies in units of kT.
"""
import numpy as np
from scipy.linalg import expm
from scipy import constants as const


def continuum_rates(u, w):
    """Right and left rates from continuous overdamped motion.

    Period 2*pi, free diffusion constant 1, asymmetric barrier near 12 kT.
    At Bloch phase pi/2 per period the slowest eigenvalue of a hopping
    process is -(right + left) - i*(right - left).
    """
    n_grid, n_modes = 256, 40
    y = 2 * np.pi * np.arange(n_grid) / n_grid
    s = (1 - np.cos(y)) / 2
    bare = 12 * s + 0.5 * (np.sin(y) - 0.5 * np.sin(2 * y))
    dipole_shape = s**2 * (3 - 2 * s)
    energy = bare - u * dipole_shape
    wave = np.fft.fftfreq(n_grid, 1 / n_grid)
    force = -1j * wave * np.fft.fft(energy) / n_grid
    force[0] += w / (2 * np.pi)
    m = np.arange(-n_modes, n_modes + 1)
    force_matrix = force[(m[:, None] - m[None, :]) % n_grid]
    gradient = np.diag(1j * (m + 0.25))
    eigenvalues = np.linalg.eigvals(gradient @ (gradient - force_matrix))
    slow = eigenvalues[np.argmax(eigenvalues.real)]
    right = (-slow.real - slow.imag) / 2
    left = (-slow.real + slow.imag) / 2
    offset = (y[np.argmax(bare)] - np.pi) / (2 * np.pi)
    return right, left, offset


def generator(site, saddle):
    """Master-equation matrix; saddle[i] joins sites i and i+1."""
    n = len(site)
    matrix = np.zeros((n, n))
    i = np.arange(n - 1)
    matrix[i + 1, i] = np.exp(site[:-1] - saddle)
    matrix[i, i + 1] = np.exp(site[1:] - saddle)
    matrix -= np.diag(matrix.sum(axis=0))
    return matrix


def moments(matrix, time):
    """Mean and variance of position after starting at the central site."""
    n = len(matrix)
    x = np.arange(n) - n // 2
    probability = expm(matrix * time)[:, n // 2]
    mean = x @ probability
    return mean, x**2 @ probability - mean**2


# Example inputs: rough HfO2 hot-spot values; dipole is a chosen parameter.
# No lattice translation joins neighbouring oxygen sites in HfO2. The chain
# assumes a polar crystal with the field along its polar axis, where a glide
# or screw operation that keeps the field direction links successive sites
# and successive saddles.
kB = const.k / const.e                 # eV/K
thickness, bias, temperature = 5.0, 2.0, 900.0
hop, barrier, attempt, dipole = 0.26, 2.4, 1e13, 0.1
duration = 20.0
field = bias / thickness               # V/nm
kT = kB * temperature
u = dipole * field / kT
rate0 = attempt * np.exp(-barrier / kT)
rate = rate0 * np.exp(u)
diffusion0 = hop**2 * rate0
diffusion = hop**2 * rate
rms = np.sqrt(2 * diffusion * duration)
false_velocity = 2 * hop * rate0 * np.sinh(u)

# Continuous motion: neutral defect, then a charged control
base_right, base_left, offset = continuum_rates(0.0, 0.0)
base = (base_right + base_left) / 2
right, left, _ = continuum_rates(1.0, 0.0)
neutral_asymmetry = abs(right - left) / (right + left)
neutral_gain = (right + left) / (2 * base)
assert neutral_asymmetry < 1e-3
# finite barrier: thermal width of the saddle samples a varying dipole
assert abs(neutral_gain / np.exp(1.0) - 1) < 0.06
right_q, left_q, _ = continuum_rates(1.0, 1.0)
charged_ratio = right_q / left_q
assert abs(charged_ratio / np.exp(1.0) - 1) < 2e-3
charged_formula = 2 * base * np.exp(1.0 + offset) * np.sinh(0.5)
charged_agreement = (right_q - left_q) / charged_formula
assert abs(charged_agreement - 1) < 0.06

# Long chains evolved explicitly in time
n_sites = 201
index = np.arange(n_sites) - n_sites // 2
bond = index[:-1]
flat = np.zeros(n_sites)
same = generator(flat, np.full(n_sites - 1, -u))
same_mean, same_var = moments(same, rate0 * duration)
assert abs(same_mean) < 1e-8
assert abs(hop * np.sqrt(same_var) / rms - 1) < 1e-6

alternating = generator(flat, np.where(bond % 2 == 0, -u, u))
mean_a, var_a = moments(alternating, 10.0)
mean_b, var_b = moments(alternating, 20.0)
alternating_D = (var_b - var_a) / 20.0
assert abs(mean_b - np.tanh(u) / 2) < 1e-7
assert abs(mean_b - mean_a) < 1e-7
assert abs(alternating_D * np.cosh(u) - 1) < 1e-6

site3 = np.array([0.0, 0.5, -0.3])[index % 3]
saddle3 = np.array([-0.6, 0.4, 0.1])[bond % 3]
three = generator(site3, saddle3)
three_v = (moments(three, 40.0)[0] - moments(three, 20.0)[0]) / 20.0
tilted = generator(site3 - 0.3 * index, saddle3 - 0.3 * (bond + 0.5))
tilted_v = (moments(tilted, 40.0)[0] - moments(tilted, 20.0)[0]) / 20.0
assert abs(three_v) < 1e-6
assert tilted_v > 0.2

# Intermittent ionization: neutral layer and drifting charged layer
n_small, fraction, tilt = 121, 0.2, 1.0
x_small = np.arange(n_small) - n_small // 2
neutral = 0.1 * generator(np.zeros(n_small), np.full(n_small - 1, -u))
charged = generator(-tilt * x_small, -tilt * (x_small[:-1] + 0.5))
unit = np.eye(n_small)
mixed = np.block([[neutral - fraction * unit, (1 - fraction) * unit],
                  [fraction * unit, charged - (1 - fraction) * unit]])
start = np.zeros(2 * n_small)
start[n_small // 2] = 1 - fraction
start[n_small + n_small // 2] = fraction
propagator = expm(5.0 * mixed)
state5 = propagator @ start
state10 = propagator @ state5
mixed_v = np.tile(x_small, 2) @ (state10 - state5) / 5.0
assert abs(mixed_v / (fraction * 2 * np.sinh(tilt / 2)) - 1) < 1e-6

# Sizes of effects omitted from the ideal example
charge2, barrier2 = 2.0, 0.7
rate2 = attempt * np.exp(-barrier2 / kT)
velocity2 = 2 * hop * rate2 * np.sinh(charge2 * field * hop / (2 * kT))
needed_fraction = false_velocity / velocity2
fermi_height = kT * np.log((1 - needed_fraction) / needed_fraction) / 2

field_variation = 0.10
u_step = u * field_variation * hop / thickness
graded = generator(flat, -(u + u_step * (bond + 0.5)))
graded_v = moments(graded, 2.0)[0] - moments(graded, 1.0)[0]
assert abs(graded_v / (np.exp(u) * u_step) - 1) < 0.01
gradient_velocity = hop * rate0 * graded_v

volume, permittivity = 0.01, 20.0
alpha = 4 * np.pi * const.epsilon_0 * volume * 1e-27
induced = 0.5 * alpha * (field * 1e9)**2 / const.e
lorentz = (permittivity + 2) / 3
induced_high = induced * lorentz**2
induced_force = 2 * induced_high * field_variation / thickness
induced_velocity = diffusion * induced_force / kT

temperature_drop = 100.0
thermal_velocity = (diffusion * barrier / (kT * temperature)
                    * temperature_drop / thickness)
tunnelling = 1 + (const.h * attempt / (const.k * temperature))**2 / 24
breakdown = 5.0
use_T = 398.0
use_rate = attempt * np.exp(-(barrier - dipole * field) / (kB * use_T))
use_wait = 1 / (2 * use_rate) / const.year
debye = dipole * const.e * 1e-9 * const.c / 1e-21


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Film thickness", thickness, "nm")
show("Voltage across film", bias, "V")
show("Field", field * 10, "MV/cm")
show("Hot-spot temperature", temperature, "K")
show("Thermal energy kT", kT, "eV")
show("Hop length", hop, "nm")
show("Neutral barrier", barrier, "eV")
show("Attempt frequency", attempt, "Hz")
show("Saddle dipole", dipole, "e nm")
show("Saddle dipole, converted", debye, "D")
show("Barrier lowering pE", dipole * field, "eV")
show("u = pE/kT", u)
show("Rate factor exp(u)", np.exp(u))
show("Zero-field rate to one neighbour", rate0, "1/s")
show("Rate to one neighbour in field", rate, "1/s")
show("Diffusion constant, zero field", diffusion0 * 1e-14, "cm2/s")
show("Diffusion constant in field", diffusion * 1e-14, "cm2/s")
show("Observation time", duration, "s")
show("Rms displacement (unbounded chain)", rms, "nm")
print(f"Mean displacement from chain: {abs(hop * same_mean):.1e} nm")
show("False drift velocity", false_velocity, "nm/s")
show("False drift distance", false_velocity * duration, "nm")
show("Continuum u=1: rate gain", neutral_gain)
show("Continuum u=1: exp(u)", np.exp(1.0))
print(f"Continuum neutral |R-L|/(R+L): {neutral_asymmetry:.1e}")
show("Continuum charged w=1: R/L", charged_ratio)
show("Continuum charged v / formula v", charged_agreement)
show("Alternating: final mean shift", hop * mean_b, "nm")
show("Alternating: escape-rate factor", np.cosh(u))
show("Alternating: D / zero-field D", alternating_D)
print(f"Three-site neutral |v|/(a G0): {abs(three_v):.1e}")
show("Three-site charged w=0.3: v/(a G0)", tilted_v)
show("Barrier assumed for 2+ vacancy", barrier2, "eV")
show("Rate of 2+ to one neighbour, no field", rate2, "1/s")
show("Drift velocity of 2+ vacancy", velocity2, "nm/s")
show("2+ fraction giving false velocity (unbounded chain)", needed_fraction)
show("Fermi level above (2+/0) for it", fermi_height, "eV")
show("Assumed field change across film", 100 * field_variation, "%")
show("Field-gradient mean velocity", gradient_velocity, "nm/s")
show("Assumed polarizability volume", volume, "nm3")
show("Assumed relative permittivity", permittivity)
show("Induced-dipole energy, bare", induced, "eV")
show("Same with Lorentz field squared", induced_high, "eV")
show("Its velocity in field gradient", induced_velocity, "nm/s")
show("Assumed temperature drop over film", temperature_drop, "K")
show("Thermal drift, heat = barrier", thermal_velocity, "nm/s")
show("Tunnelling factor on rate", tunnelling)
show("Rough cold breakdown field", breakdown, "MV/cm")
show("Field / breakdown field", field * 10 / breakdown)
show("Operating temperature", use_T, "K")
show("Rate to one neighbour there", use_rate, "1/s")
show("Mean wait for any jump there", use_wait, "years")
print("OK")
```

Running it gives:

```
Film thickness: 5 nm
Voltage across film: 2 V
Field: 4 MV/cm
Hot-spot temperature: 900 K
Thermal energy kT: 0.07756 eV
Hop length: 0.26 nm
Neutral barrier: 2.4 eV
Attempt frequency: 1e+13 Hz
Saddle dipole: 0.1 e nm
Saddle dipole, converted: 4.803 D
Barrier lowering pE: 0.04 eV
u = pE/kT: 0.5158
Rate factor exp(u): 1.675
Zero-field rate to one neighbour: 0.3636 1/s
Rate to one neighbour in field: 0.609 1/s
Diffusion constant, zero field: 2.458e-16 cm2/s
Diffusion constant in field: 4.117e-16 cm2/s
Observation time: 20 s
Rms displacement (unbounded chain): 1.283 nm
Mean displacement from chain: 5.6e-16 nm
False drift velocity: 0.1019 nm/s
False drift distance: 2.038 nm
Continuum u=1: rate gain: 2.628
Continuum u=1: exp(u): 2.718
Continuum neutral |R-L|/(R+L): 4.4e-10
Continuum charged w=1: R/L: 2.718
Continuum charged v / formula v: 0.9695
Alternating: final mean shift: 0.06167 nm
Alternating: escape-rate factor: 1.136
Alternating: D / zero-field D: 0.8803
Three-site neutral |v|/(a G0): 4.7e-17
Three-site charged w=0.3: v/(a G0): 0.2959
Barrier assumed for 2+ vacancy: 0.7 eV
Rate of 2+ to one neighbour, no field: 1.203e+09 1/s
Drift velocity of 2+ vacancy: 1.114e+09 nm/s
2+ fraction giving false velocity (unbounded chain): 9.149e-11
Fermi level above (2+/0) for it: 0.8963 eV
Assumed field change across film: 10 %
Field-gradient mean velocity: 0.0004246 nm/s
Assumed polarizability volume: 0.01 nm3
Assumed relative permittivity: 20
Induced-dipole energy, bare: 0.0005556 eV
Same with Lorentz field squared: 0.02988 eV
Its velocity in field gradient: 0.0006343 nm/s
Assumed temperature drop over film: 100 K
Thermal drift, heat = barrier: 0.02831 nm/s
Tunnelling factor on rate: 1.012
Rough cold breakdown field: 5 MV/cm
Field / breakdown field: 0.8
Operating temperature: 398 K
Rate to one neighbour there: 1.306e-17 1/s
Mean wait for any jump there: 1.214e+09 years
OK
```
